\section*{The f-sum rules for absorption and loss with an exchange-correlation kernel}

Under the premises listed below, the absorption spectrum $\operatorname{Im}\varepsilon_M$ and the loss spectrum $\operatorname{Im}(-1/\varepsilon_M)$ of a crystal have the same first frequency moment, $\frac{\pi}{2}\omega_p^2$. The kernel has to be causal and bounded at high frequency, and the response in question must have no pole in the upper half of the complex frequency plane. We derive both rules together with the correction that such a pole produces, and then determine when the long-range kernel $-\alpha/q^2$ creates one.

\subsection*{Premises and conventions}

We use Hartree atomic units, $\hbar=m_e=e=4\pi\epsilon_0=1$.

\begin{description}
\item[(P1)] There are $N$ nonrelativistic electrons at zero temperature in a periodic box of volume $\Omega$, with the Hamiltonian $H=-\frac12\sum_j\nabla_j^2+U$. The potential energy $U$ contains the electron repulsion and a fixed lattice-periodic potential. It is real, independent of spin and multiplicative. The ground state is nondegenerate and has the lattice-periodic density $n(\mathbf r)$.
\item[(P2)] The Kohn--Sham system has a Hamiltonian of the same form with a multiplicative one-electron potential, a nondegenerate ground state and the same density.
\item[(P3)] Perturbations vary as $e^{i(\mathbf q+\mathbf G)\cdot\mathbf r-izt}$ with $\operatorname{Im}z>0$. Here $\mathbf G$ is a reciprocal lattice vector, and $\mathbf q\neq0$ is a fixed wave vector of the box in the first Brillouin zone. Real frequencies are the limits $z\to\omega+i0$. Response functions are matrices in $\mathbf G$ and $\mathbf G'$, restricted to a finite set that contains $\mathbf G=0$. The element with $\mathbf G=\mathbf G'=0$ is called the head.
\item[(P4)] The kernel $f_{xc}(z)$ is causal, that is, analytic for $\operatorname{Im}z>0$. It obeys $f_{xc}(-z^*)=f_{xc}(z)^\dagger$, and at fixed $\mathbf q$ its norm stays bounded on $z=iy$ as $y\to\infty$.
\end{description}

A fifth premise, on the regularity of the spectra, is stated in Step 4. The Fourier coefficients of the density, the mean density and the plasma frequency are defined by
\begin{equation}
n_{\mathbf G}=\frac1\Omega\int n(\mathbf r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r,\qquad n=n_0=\frac N\Omega,\qquad \omega_p^2=4\pi n .
\end{equation}
The Coulomb matrix $v$ is diagonal, with elements $v_{\mathbf G}=4\pi/|\mathbf q+\mathbf G|^2$, so that $v_0=4\pi/q^2$.

\subsection*{Step 1: the density fixes the high-frequency tail}

Write $\mathbf k=\mathbf q+\mathbf G$, $\mathbf k'=\mathbf q+\mathbf G'$ and $\rho_{\mathbf k}=\sum_j e^{-i\mathbf k\cdot\mathbf r_j}$. A potential with wave vector $\mathbf k'$ couples to $\rho_{\mathbf k'}^\dagger$, and the induced density with wave vector $\mathbf k$ is the change of $\langle\rho_{\mathbf k}\rangle/\Omega$. First-order time-dependent perturbation theory gives their ratio as a sum over the excited states $|m\rangle$, with excitation energies $\omega_m>0$:
\begin{equation}
\chi_{\mathbf G\mathbf G'}(z)=\frac1\Omega\sum_m\left[\frac{\langle0|\rho_{\mathbf k}|m\rangle\langle m|\rho_{\mathbf k'}^\dagger|0\rangle}{z-\omega_m}-\frac{\langle0|\rho_{\mathbf k'}^\dagger|m\rangle\langle m|\rho_{\mathbf k}|0\rangle}{z+\omega_m}\right].
\end{equation}
Since $H$ is real, its eigenfunctions can be chosen real. A multiplicative operator then has equal $(0,m)$ and $(m,0)$ elements, and the two numerators coincide. Calling them $A^m_{\mathbf G\mathbf G'}$, we have
\begin{equation}\label{eq:lehmann}
\chi(z)=\frac1\Omega\sum_m\frac{2\omega_mA^m}{z^2-\omega_m^2}.
\end{equation}
Each matrix $A^m$ is the outer product of a vector with its conjugate, so it is Hermitian and positive semidefinite. It follows that $\chi(-z^*)=\chi(z)^\dagger$.

The sum of the numerators is a ground-state expectation value. Expanding a double commutator into its four terms and inserting a complete set of states gives
\begin{equation}\label{eq:moment}
\langle0|[\rho_{\mathbf k},[H,\rho_{\mathbf k'}^\dagger]]|0\rangle=\sum_m2\omega_mA^m_{\mathbf G\mathbf G'} .
\end{equation}
The potential energy is multiplicative and commutes with $\rho_{\mathbf k'}^\dagger$, which leaves the kinetic energy. For two functions $g$ and $h$ of the position of one electron, the product rule gives
\begin{equation}
[-\tfrac12\nabla^2,h]=-\tfrac12(\nabla^2h)-\nabla h\cdot\nabla,\qquad [g,[-\tfrac12\nabla^2,h]]=\nabla g\cdot\nabla h .
\end{equation}
Operators of different electrons commute. With $g=e^{-i\mathbf k\cdot\mathbf r}$ and $h=e^{i\mathbf k'\cdot\mathbf r}$, the double commutator in \eqref{eq:moment} is therefore $\mathbf k\cdot\mathbf k'\,\rho_{\mathbf G-\mathbf G'}$, and
\begin{equation}\label{eq:M}
M_{\mathbf G\mathbf G'}\equiv\frac1\Omega\sum_m2\omega_mA^m_{\mathbf G\mathbf G'}=(\mathbf q+\mathbf G)\cdot(\mathbf q+\mathbf G')\,n_{\mathbf G-\mathbf G'} .
\end{equation}
In particular $M_{00}=q^2n$ and $v_0M_{00}=\omega_p^2$.

On the imaginary axis, $-y^2\chi(iy)$ is the sum in \eqref{eq:M} with each term multiplied by $y^2/(y^2+\omega_m^2)$. This factor lies between 0 and 1 and tends to 1 as $y\to\infty$. The sum converges absolutely: its diagonal terms are nonnegative with a finite total, and $2|A^m_{\mathbf G\mathbf G'}|\le A^m_{\mathbf G\mathbf G}+A^m_{\mathbf G'\mathbf G'}$. By dominated convergence we may take the limit term by term. By (P2) the same argument applies to the Kohn--Sham response $\chi_s$, and the matrix $M$ is the same because the density is the same. Hence
\begin{equation}\label{eq:tail}
\lim_{y\to\infty}y^2\chi(iy)=\lim_{y\to\infty}y^2\chi_s(iy)=-M .
\end{equation}

\subsection*{Step 2: a bounded kernel preserves the tail}

From here on $\chi$ denotes the response calculated from $\chi_s$ with a chosen kernel, for which the tail has to be proved anew. The induced density is $\delta n=\chi_s\,\delta v_s$, and the change of the Kohn--Sham potential is $\delta v_s=\delta v_{\rm ext}+K\,\delta n$ with $K=v+f_{xc}$. Eliminating $\delta v_s$ gives the Dyson equation
\begin{equation}\label{eq:dyson}
\chi=\chi_s+\chi_sK\chi,\qquad \chi=(1-\chi_sK)^{-1}\chi_s .
\end{equation}
By \eqref{eq:tail} and (P4) there are constants $C_1$ and $C_2$ such that, in the operator norm, $\|\chi_s(iy)\|\le C_1/y^2$ and $\|K(iy)\|\le C_2$ for large $y$. Once $y^2>C_1C_2$ as well, the inverse in \eqref{eq:dyson} is a convergent geometric series. Summing the norms of all terms after the first gives
\begin{equation}\label{eq:bound}
\|\chi(iy)-\chi_s(iy)\|\le\frac{C_1^2C_2}{y^2\,(y^2-C_1C_2)} .
\end{equation}
The right side falls as $y^{-4}$, so $y^2\chi(iy)\to-M$ for every kernel that obeys (P4).

The symmetry is preserved too. The identity $(1-\chi_sK)^{-1}\chi_s=\chi_s(1-K\chi_s)^{-1}$, combined with the symmetries of $\chi_s$ and $K$, gives $\chi(-z^*)=\chi(z)^\dagger$.

\subsection*{Step 3: absorption and loss have the same tail}

Apply an external potential whose single component is $\mathbf G=0$. The macroscopic part of the external plus Hartree potential is $(1+v_0\chi_{00})\,\delta v_{\rm ext}$. The longitudinal macroscopic dielectric function is defined as the ratio of the external potential to this screened one:
\begin{equation}\label{eq:epsinv}
\frac1{\varepsilon_M}=1+v_0\chi_{00} .
\end{equation}
To obtain $\varepsilon_M$ itself in a similar form, let $\Pi$ be the projector on $\mathbf G=0$, remove the macroscopic Coulomb term from $K$, and define
\begin{equation}
\bar K=K-v_0\Pi,\qquad \bar\chi=(1-\chi_s\bar K)^{-1}\chi_s .
\end{equation}
The Dyson equation now reads $(1-\chi_s\bar K)\chi=\chi_s+\chi_sv_0\Pi\chi$. Multiplying from the left by $(1-\chi_s\bar K)^{-1}$ gives $\chi=\bar\chi+\bar\chi v_0\Pi\chi$, whose head is the scalar equation $\chi_{00}=\bar\chi_{00}+\bar\chi_{00}v_0\chi_{00}$. This is equivalent to $(1+v_0\chi_{00})(1-v_0\bar\chi_{00})=1$, and comparison with \eqref{eq:epsinv} yields
\begin{equation}
\varepsilon_M=1-v_0\bar\chi_{00} .
\end{equation}
The local fields, which are the components with $\mathbf G\neq0$, are contained in the matrix inversion.

We therefore introduce two functions,
\begin{equation}\label{eq:F}
F_{\rm abs}=\varepsilon_M-1=-v_0\bar\chi_{00},\qquad F_{\rm loss}=1-\frac1{\varepsilon_M}=-v_0\chi_{00},
\end{equation}
whose imaginary parts on the real axis are the absorption and the loss spectrum. The matrix $\bar K$ is bounded and has the same symmetry as $K$, so Step 2 applies to $\bar\chi$ as it does to $\chi$. With $v_0M_{00}=\omega_p^2$, both functions satisfy
\begin{equation}\label{eq:Ftail}
\lim_{y\to\infty}y^2F(iy)=\omega_p^2,\qquad F(-z^*)=F(z)^* .
\end{equation}

\subsection*{Step 4: from the tail to the frequency integral}

The matrices $\chi_s$ and $f_{xc}$ are analytic in the upper half plane, but the inversion can create poles there. By Cramer's rule, those of $F_{\rm loss}$ lie at zeros of $\det(1-\chi_sK)$ and those of $F_{\rm abs}$ at zeros of $\det(1-\chi_s\bar K)$. The last premise allows for such poles.

\begin{description}
\item[(P5)] The response $\chi_s$ is taken in the infinite-volume limit or in a broadened form that keeps its analyticity, its symmetry and the tail \eqref{eq:tail}. The resulting $F$ has at most finitely many poles $z_p$ with $\operatorname{Im}z_p>0$, all simple, with residues $R_p$. It extends continuously to the real axis, apart from at most a simple pole at $z=0$. It tends to zero uniformly as $|z|\to\infty$ in the closed upper half plane, and $\omega\operatorname{Im}F(\omega)$ is absolutely integrable.
\end{description}

Choose $y>0$ such that $iy$ is not a pole of $F$. Integrate $zF(z)/(z^2+y^2)$ along the real axis from $-r$ to $r$, and back over the upper semicircle of radius $r$. The factor $z$ cancels a possible pole at the origin. The semicircle contributes at most $\pi r^2\max|F|/(r^2-y^2)$ in modulus, which vanishes as $r\to\infty$.

On the real axis, \eqref{eq:Ftail} makes $\operatorname{Re}F$ even and $\operatorname{Im}F$ odd. The real part of the integrand is thus odd and cancels, while the imaginary part is even and gives twice its integral over positive frequencies. The contour encloses the pole at $iy$, with residue $F(iy)/2$, and the poles $z_p$. The residue theorem, divided by $2i$, gives
\begin{equation}\label{eq:cauchy}
\int_0^\infty\frac{\omega\operatorname{Im}F(\omega)}{\omega^2+y^2}\,d\omega=\frac\pi2F(iy)+\pi\sum_p\frac{z_pR_p}{z_p^2+y^2}.
\end{equation}
Multiply by $y^2$ and let $y\to\infty$. On the left, $y^2/(\omega^2+y^2)$ is bounded by 1 and tends to 1, so dominated convergence applies. On the right we use \eqref{eq:Ftail}. The result is
\begin{equation}\label{eq:master}
\int_0^\infty\omega\operatorname{Im}F(\omega)\,d\omega=\frac\pi2\,\omega_p^2+\pi\sum_pz_pR_p .
\end{equation}

\subsection*{Step 5: the two sum rules}

A pole with $\operatorname{Im}z_p>0$ describes a mode that grows in time, since $|e^{-iz_pt}|=e^{t\operatorname{Im}z_p}$. We call a response stable if it has no such pole. For a stable response the sum in \eqref{eq:master} is empty. Under (P1)--(P5) we obtain
\begin{equation}\label{eq:abs}
\int_0^\infty\omega\operatorname{Im}\varepsilon_M(\omega)\,d\omega=\frac\pi2\,\omega_p^2\qquad\text{if $F_{\rm abs}$ is stable,}
\end{equation}
\begin{equation}\label{eq:loss}
\int_0^\infty\omega\operatorname{Im}\left[-\frac1{\varepsilon_M(\omega)}\right]d\omega=\frac\pi2\,\omega_p^2\qquad\text{if $F_{\rm loss}$ is stable.}
\end{equation}
The right sides contain the mean density of the electrons in $H$ and are independent of the kernel and of the local fields. If two admissible kernels both give a stable response, the difference of their spectra has a vanishing first moment: changing the kernel redistributes the weight and conserves its total. The two stability conditions involve different determinants and have to be checked separately.

\subsection*{Step 6: the long-range kernel}

Take the static kernel $f_{xc}=-\alpha/q^2$ with real $\alpha$, and keep the single component $\mathbf G=0$. At fixed $q$ this kernel is a constant and satisfies (P4). Define $a=\alpha/4\pi$ and $P=-v_0\chi_{s,00}$. Then $\bar K=-av_0$ and $K=(1-a)v_0$, and both functions in \eqref{eq:F} take the form
\begin{equation}\label{eq:Fc}
F_c=\frac{P}{1+cP},\qquad c=\begin{cases}-a&\text{for absorption,}\\ 1-a&\text{for loss.}\end{cases}
\end{equation}
By \eqref{eq:lehmann} and \eqref{eq:M}, $P$ is a sum of lines $S_j/(\omega_j^2-z^2)$ whose nonnegative strengths add up to $\omega_p^2$. We adopt a model with finitely many lines and a common damping $\gamma>0$:
\begin{equation}\label{eq:P}
P(z)=\sum_j\frac{S_j}{\omega_j^2-s},\qquad s=z(z+i\gamma),\qquad S_j>0,\qquad\sum_jS_j=\omega_p^2 .
\end{equation}
Since $q$ no longer appears in \eqref{eq:Fc}, the lines may also represent the optical limit $q\to0$. We call the model metallic if it has a Drude line, with $\omega_j=0$, which stands for the intraband transitions in that limit. This line contributes $S_j\gamma/(\omega^2+\gamma^2)$ to $\omega\operatorname{Im}P$, with integral $\pi S_j/2$ for every $\gamma$. As $\gamma\to0$ its weight collects at $\omega=0$ and must still be counted.

The function $F_c$ is rational, and it falls as $-\omega_p^2/z^2$ in every direction. On the real axis
\begin{equation}\label{eq:ImF}
\operatorname{Im}F_c=\frac{\operatorname{Im}P}{|1+cP|^2},\qquad\operatorname{Im}P=\sum_j\frac{S_j\gamma\omega}{(\omega_j^2-\omega^2)^2+\gamma^2\omega^2},
\end{equation}
so $\omega\operatorname{Im}F_c$ is nonnegative and falls as $\omega^{-2}$. To verify the rest of (P5) and to decide stability, we locate the poles.

For $c\neq0$ a pole requires $P=-1/c$, which is real. Because $\operatorname{Im}P=\operatorname{Im}s\,\sum_jS_j/|\omega_j^2-s|^2$, this forces $s$ to be real. For $c=0$ the poles are at $s=\omega_j^2$, again real. Now $\operatorname{Im}s=(2\operatorname{Im}z+\gamma)\operatorname{Re}z$, so every pole in the closed upper half plane lies on the imaginary axis. There
\begin{equation}
P(iy)=\sum_j\frac{S_j}{\omega_j^2+y(y+\gamma)}
\end{equation}
is positive and decreases strictly from $P(0)$ to zero, with $P(0)=\infty$ for a metallic model. Three cases follow.

\begin{enumerate}
\item If $c\ge0$, then $1+cP(iy)\ge1$ and $F_c$ is stable. For $c=0$ a Drude line gives a simple pole at $z=0$, which (P5) allows.
\item If $c<0$ and $|c|P(0)\le1$, the denominator has no zero with $y>0$ and $F_c$ is stable. At equality there is a simple pole at $z=0$.
\item If $c<0$ and $|c|P(0)>1$, the equation $|c|P(iy_0)=1$ has a single root $y_0>0$, and $F_c$ is unstable.
\end{enumerate}

In the third case put $\kappa^2=y_0(y_0+\gamma)$. The derivative of $P$ at the pole $z_0=iy_0$ is
\begin{equation}
P'(z_0)=i(2y_0+\gamma)\sum_j\frac{S_j}{(\omega_j^2+\kappa^2)^2}.
\end{equation}
It is nonzero, so the pole is simple. The numerator of $F_c$ equals $-1/c$ there, and the residue is $R_0=-1/[c^2P'(z_0)]$. Inserting $z_0R_0$ into \eqref{eq:master} gives
\begin{equation}\label{eq:deficit}
\int_0^\infty\omega\operatorname{Im}F_c\,d\omega=\frac\pi2\left(\omega_p^2-\Delta\right),\qquad
\Delta=\frac{2y_0}{2y_0+\gamma}\left[c^2\sum_j\frac{S_j}{(\omega_j^2+\kappa^2)^2}\right]^{-1}.
\end{equation}
The deficit $\Delta$ is positive, so the spectrum on the real axis carries less than the full weight.

In a model without a Drude line, the absorption rule therefore holds for $\alpha\le4\pi/P(0)$ and the loss rule for $\alpha\le4\pi[1+1/P(0)]$. In a metallic model the loss rule holds for $\alpha\le4\pi$, and the absorption rule holds for $\alpha\le0$. Every $\alpha>0$ violates the absorption rule of a metallic model, although the kernel is bounded and the tail is intact.

The same formulas show that boundedness cannot be dropped from (P4). Replace $a$ by $a+bz^2$ with $b>0$. Then $cP(iy)\to b\,\omega_p^2$ for both functions, and the limit in \eqref{eq:Ftail} becomes $\omega_p^2/(1+b\,\omega_p^2)$.

\subsection*{Numerical illustration: a model of copper}

Consider copper with 10 electrons in the 3d shell and 1 in the 4s shell per atom, on a face-centred cubic lattice with four atoms per cubic cell. We assume a lattice constant of 3.6~\AA{} and assume that the nuclei and inner shells act through a multiplicative potential, so that $n$ counts the 3d and 4s electrons. This gives $n=943$~nm$^{-3}$ and, with frequencies quoted as energies, $\omega_p=36.1$~eV. The full weight is $\frac\pi2\omega_p^2=2043$~eV$^2$.

We assume two lines in the optical limit, with strengths proportional to the electron counts. The 4s electrons form a Drude line with $S_s=\omega_p^2/11$. The 3d electrons form one line with $S_d=10\,\omega_p^2/11$ at an assumed energy $\omega_d=20$~eV. The assumed damping is $\gamma=0.5$~eV. We compare $a=0$ with the assumed values $a=\pm0.1$, that is, $\alpha=\pm1.26$. All results below are properties of this model.

For two lines, \eqref{eq:Fc} and \eqref{eq:P} give
\begin{equation}
F_c=\frac{S_s\omega_d^2-\omega_p^2s}{s^2-(\omega_d^2+c\,\omega_p^2)s+cS_s\omega_d^2}=\frac{B_-}{s_--s}+\frac{B_+}{s_+-s},
\end{equation}
where the roots of the denominator and the strengths of the partial fractions are
\begin{equation}
s_\pm=\frac{\omega_d^2+c\,\omega_p^2\pm\sqrt{(\omega_d^2+c\,\omega_p^2)^2-4cS_s\omega_d^2}}{2},\qquad
B_\pm=\pm\frac{\omega_p^2s_\pm-S_s\omega_d^2}{s_+-s_-}.
\end{equation}
The strengths satisfy $B_-+B_+=\omega_p^2$ for every $c$, as the tail requires. The product $s_+s_-=cS_s\omega_d^2$ is negative for $c<0$, and then $s_-=-\kappa^2$ is the unstable root. The table lists these quantities together with the normalised weight
\begin{equation}
W=\frac{2}{\pi\omega_p^2}\int_0^\infty\omega\operatorname{Im}F_c\,d\omega ,
\end{equation}
obtained by numerical integration of \eqref{eq:ImF} along the real axis.

\begin{center}
\begin{tabular}{lrrrrr}
\hline
Spectrum & $a$ & $s_-$ (eV$^2$) & $\sqrt{s_+}$ (eV) & $B_-/\omega_p^2$ & $W$\\
\hline
absorption & $-0.1$ & $9.1$ & 22.8 & 0.0533 & 1.0000\\
absorption & $0$ & $0$ & 20 & 0.0909 & 1.0000\\
absorption & $+0.1$ & $-16.5$ & 16.9 & 0.1745 & 0.8362\\
loss & $-0.1$ & $28.9$ & 42.4 & 0.0042 & 1.0000\\
loss & $0$ & $28.3$ & 40.9 & 0.0049 & 1.0000\\
loss & $+0.1$ & $27.6$ & 39.3 & 0.0058 & 1.0000\\
\hline
\end{tabular}
\end{center}

In the five stable cases the lines move and exchange strength while $W$ stays equal to 1, in agreement with \eqref{eq:abs} and \eqref{eq:loss}. For example, $a=-0.1$ moves the lower absorption line from zero to 3.01~eV and transfers part of its strength to the upper line.

For absorption at $a=+0.1$ the root $s_-$ is negative, and the pole lies at $y_0=3.82$~eV. Equation \eqref{eq:deficit} gives $\Delta/\omega_p^2=0.1638$ and hence $W=0.8362$, the value found by integration. With this kernel the loss spectrum of the model keeps its full weight, while the absorption spectrum lacks the 16.4\% assigned to the pole in the upper half plane.